**Oxygen-molecule error in vacancy formation energies**

The program tests how an error $\delta$ in the O$_2$ energy changes the formation energy $E_f=D+\mu_{\rm O}$ of a neutral oxygen vacancy. Here $D$ is the energy of the vacancy cell minus that of the perfect cell, and $\mu_{\rm O}$ is the energy a reservoir gains with one more oxygen atom. A linear program finds the lowest-energy phase mixture of the reservoir before and after a whole atom is added. For five stoichiometries with random energies, the program asserts that the results agree with the closed formulas: a shift of $\delta/2$ when O$_2$ gas sets the limit and none when bulk metal does. It also asserts the effects of a metal error, of a measured formation energy and of a competing lower oxide, and checks the gas, pressure and site-counting formulas by sums, root finding and minimisation. For round parameters in the regime of tin dioxide and $\delta=-1$ eV, the oxygen-rich value falls from 3.5 to 3.0 eV, while the metal-rich value stays at 0.5 eV. At 900 K and 760 Torr the same error raises the predicted density of neutral vacancies about 630-fold. The remaining output sizes effects left out of the model, including melting, vibrations, doubly charged vacancies and the image energy of a finite cell.

## Numerical check

```python
"""Does an error in the O2 energy reach an oxide's vacancy formation energy?

Result under test, for a neutral oxygen vacancy in M_xO_y, provided that
delta does not change which phases are stable:
  oxygen-rich limit set by O2 gas:   error = delta/2
  metal-rich limit set by bulk metal: error = 0
delta : error of the computed O2 energy (eV per molecule), solids unchanged
mu_O  : energy needed to put one O atom into the reservoir (eV)
D     : energy of the vacancy cell minus that of the perfect cell (eV)
Formation energy = D + mu_O.
A reservoir is a closed box of atoms in its lowest-energy mixture of phases.
Each phase is stored as (metal atoms, oxygen atoms, energy in eV).
The example uses round, rough parameters in the regime of tin dioxide.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad
from scipy.optimize import linprog, brentq
from scipy.special import erfc, gammaln


def box_energy(phases, n_metal, n_oxygen):
    table = np.array(list(phases.values()), dtype=float)
    answer = linprog(table[:, 2], A_eq=table[:, :2].T,
                     b_eq=[n_metal, n_oxygen], bounds=(0, None),
                     method="highs")
    assert answer.success
    return answer.fun


def vacancy_energy(phases, D, host, side):
    """Move one whole O atom from the crystal into a box with an excess."""
    n_metal, n_oxygen = 20 * host[0], 20 * host[1]
    if side == "metal":
        n_metal += 5
    else:
        n_oxygen += 5
    return (D + box_energy(phases, n_metal, n_oxygen + 1)
            - box_energy(phases, n_metal, n_oxygen))


def with_o2(phases, energy):
    changed = dict(phases)
    changed["O2"] = (0, 2, energy)
    return changed


# ---------- general stoichiometries, energies drawn at random ----------
rng = np.random.default_rng(4)
for x, y in [(1, 1), (2, 1), (2, 3), (1, 2), (2, 5)]:
    e_metal, e_o2 = rng.uniform(-8, -3), rng.uniform(-12, -8)
    e_oxide = x * e_metal + y * e_o2 / 2 - y * rng.uniform(2, 4)
    trial = {"M": (1, 0, e_metal), "O2": (0, 2, e_o2),
             "oxide": (x, y, e_oxide)}
    for error in (-1.0, 0.6):
        wrong = with_o2(trial, e_o2 + error)
        rich = vacancy_energy(wrong, 8.0, (x, y), "oxygen")
        poor = vacancy_energy(wrong, 8.0, (x, y), "metal")
        assert abs(rich - (8.0 + (e_o2 + error) / 2)) < 1e-6
        assert abs(poor - (8.0 + (e_oxide - x * e_metal) / y)) < 1e-6
        heat = e_oxide - x * e_metal - y * (e_o2 + error) / 2
        assert abs(poor - rich - heat / y) < 1e-6
    metal_error = 0.2
    wrong = dict(trial)
    wrong["M"] = (1, 0, e_metal + metal_error)
    for side, expected in (("metal", -x * metal_error / y), ("oxygen", 0)):
        change = (vacancy_energy(wrong, 8.0, (x, y), side)
                  - vacancy_energy(trial, 8.0, (x, y), side))
        assert abs(change - expected) < 1e-6
    # A shift common to every O atom must drop out; the vacancy cell has
    # one O atom fewer than the perfect cell, so D moves the other way.
    common = 0.7
    moved = {k: (m, o, e + common * o) for k, (m, o, e) in trial.items()}
    for side in ("metal", "oxygen"):
        assert abs(vacancy_energy(moved, 8.0 - common, (x, y), side)
                   - vacancy_energy(trial, 8.0, (x, y), side)) < 1e-6

# ---------- example energies; the absolute zero is arbitrary ----------
delta = -1.0
o2_true, e_tin = -10.0, -4.0
heat_true, heat_monoxide = -6.0, -2.9
o2_calc = o2_true + delta
e_dioxide = e_tin + o2_true + heat_true
e_monoxide = e_tin + o2_true / 2 + heat_monoxide
D = 3.5 - o2_true / 2
true_set = {"Sn": (1, 0, e_tin), "O2": (0, 2, o2_true),
            "SnO": (1, 1, e_monoxide), "SnO2": (1, 2, e_dioxide)}
calc_set = with_o2(true_set, o2_calc)
host = (1, 2)
rich_true = vacancy_energy(true_set, D, host, "oxygen")
rich_calc = vacancy_energy(calc_set, D, host, "oxygen")
poor_true = vacancy_energy(true_set, D, host, "metal")
poor_calc = vacancy_energy(calc_set, D, host, "metal")
assert abs(rich_calc - rich_true - delta / 2) < 1e-6
assert abs(poor_calc - poor_true) < 1e-6
heat_calc = e_dioxide - e_tin - o2_calc

# Measured heat with computed O2, and the repaired oxygen-rich limit
poor_mixed = D + o2_calc / 2 + heat_true / 2
rich_repaired = poor_calc - heat_true / 2
assert abs(poor_mixed - poor_true - delta / 2) < 1e-6
assert abs(rich_repaired - rich_true) < 1e-6

# Hypothetical stable lower oxide: O2 drops out at the shared boundary
stable_monoxide = -12.4
sub_true = dict(true_set)
sub_true["SnO"] = (1, 1, stable_monoxide)
sub_calc = with_o2(sub_true, o2_calc)
boundary = D + e_dioxide - stable_monoxide
for phases in (sub_true, sub_calc):
    assert abs(vacancy_energy(phases, D, (1, 2), "metal") - boundary) < 1e-6
    assert abs(vacancy_energy(phases, D, (1, 1), "oxygen") - boundary) < 1e-6

# ---------- ideal O2 gas in the furnace ----------
T, p_torr = 900.0, 760.0
kT_J = sc.k * T
kT = kT_J / sc.e
bond_nm, quantum = 0.12, 0.2
mass = 32 * sc.atomic_mass
inertia = 8 * sc.atomic_mass * (bond_nm * 1e-9) ** 2
B_rot = sc.hbar ** 2 / (2 * inertia) / sc.e
wave = sc.h / np.sqrt(2 * np.pi * mass * kT_J)


def gas_mu(e_o2, log_torr):
    log_pressure = log_torr + np.log(sc.torr)
    free = kT * (log_pressure + 3 * np.log(wave) - np.log(kT_J)
                 - np.log(3) - np.log(kT / (2 * B_rot))
                 + np.log1p(-np.exp(-quantum / kT)))
    return 0.5 * (e_o2 + quantum / 2 + free)


# Only odd rotational levels occur for O2 with spinless nuclei
J = np.arange(1, 400, 2)
rotation_sum = np.sum((2 * J + 1) * np.exp(-B_rot * J * (J + 1) / kT))
assert abs(rotation_sum / (kT / (2 * B_rot)) - 1) < 3e-3
length = 20e-9
levels = np.arange(1, 20001)
box_levels = sc.h ** 2 * levels ** 2 / (8 * mass * length ** 2)
translation_sum = np.sum(np.exp(-box_levels / kT_J))
assert abs(translation_sum / (length / wave) - 1) < 1e-3
v = np.arange(200)
vibration_sum = np.sum(np.exp(-(v + 0.5) * quantum / kT))
vibration_formula = np.exp(-quantum / (2 * kT)) / (1 - np.exp(-quantum / kT))
assert abs(vibration_sum / vibration_formula - 1) < 1e-10

log_p = np.log(p_torr)
gas_shift = gas_mu(o2_true, log_p) - o2_true / 2
furnace_true = D + gas_mu(o2_true, log_p)
furnace_calc = D + gas_mu(o2_calc, log_p)
log_equiv = brentq(lambda z: gas_mu(o2_true, z) - gas_mu(o2_calc, log_p),
                   -200, 60)
assert abs(log_equiv - log_p - delta / kT) < 1e-7
mu_poor = poor_calc - D
log_dec_true = brentq(lambda z: gas_mu(o2_true, z) - mu_poor, -200, 60)
log_dec_calc = brentq(lambda z: gas_mu(o2_calc, z) - mu_poor, -200, 60)
assert abs(log_dec_calc - log_dec_true + delta / kT) < 1e-7

# ---------- vacancy density from site counting ----------
site_density = 6e22


def site_fraction(energy):
    return 1 / (1 + np.exp(energy / kT))


sites = 1_000_000
count = np.arange(1, 10001)
log_ways = (gammaln(sites + 1) - gammaln(count + 1)
            - gammaln(sites - count + 1))
best = count[np.argmin(count * poor_true - kT * log_ways)]
# Integer counting limits the agreement to about one vacancy
assert abs(best - sites * site_fraction(poor_true)) < 2
density_true = site_density * site_fraction(furnace_true)
density_calc = site_density * site_fraction(furnace_calc)
density_poor = site_density * site_fraction(poor_calc)
density_ratio = density_calc / density_true
assert abs(density_ratio / np.exp(-delta / (2 * kT)) - 1) < 1e-6

# ---------- sizes of neglected effects ----------
fusion_heat, melting_T = 0.07, 500.0
melt_shift = -fusion_heat * (1 - T / melting_T) / 2


def mode_free_energy(energy):
    return energy / 2 + kT * np.log1p(-np.exp(-energy / kT))


oxide_mode, tin_mode = 0.050, 0.012
solid_shift = (9 * mode_free_energy(oxide_mode)
               - 3 * mode_free_energy(tin_mode)) / 2
missing_modes = -3 * mode_free_energy(oxide_mode)

electron_density, mass_ratio = 1e18, 0.3
Nc = 2 * (2 * np.pi * mass_ratio * sc.m_e * kT_J / sc.h ** 2) ** 1.5 * 1e-6


def electron_count(eta):
    # t = s*s removes the square-root endpoint from the Fermi integral
    value = quad(lambda s: 2 * s * s / (1 + np.exp(s * s - eta)), 0, 12)[0]
    return Nc * 2 / np.sqrt(np.pi) * value


fermi = kT * brentq(lambda z: electron_count(z) - electron_density, -15, 5)
fermi_boltzmann = kT * np.log(electron_density / Nc)
depth, shallow_depth = 0.7, 0.5
charged = np.exp(-2 * (fermi + depth) / kT)
charged_shallow = np.exp(-2 * (fermi + shallow_depth) / kT)


def image_constant(split):
    """Cubic lattice of unit charges in a neutralising background."""
    r = np.arange(-5, 6)
    grid = np.array(np.meshgrid(r, r, r)).reshape(3, -1).T
    distance = np.linalg.norm(grid, axis=1)
    distance = distance[distance > 0]
    G2 = (2 * np.pi * distance) ** 2
    potential = (np.sum(erfc(split * distance) / distance)
                 + np.sum(4 * np.pi / G2 * np.exp(-G2 / (4 * split ** 2)))
                 - 2 * split / np.sqrt(np.pi) - np.pi / split ** 2)
    return -potential


alpha = image_constant(2.0)
assert abs(alpha - image_constant(2.5)) < 1e-8
permittivity, cell_nm, charge = 10.0, 0.95, 2
coulomb = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9
image_energy = charge ** 2 * alpha * coulomb / (2 * permittivity * cell_nm)


def show(label, value, unit="", style=".3f"):
    print(f"{label}: {value:{style}} {unit}".rstrip())


show("O2 energy error delta", delta, "eV/molecule")
show("reference O2 energy", o2_true, "eV")
show("computed O2 energy", o2_calc, "eV")
show("tin energy", e_tin, "eV/atom")
show("SnO2 energy", e_dioxide, "eV/formula")
show("SnO energy", e_monoxide, "eV/formula")
show("cell energy difference D", D, "eV")
show("reference oxide formation energy", heat_true, "eV/formula")
show("computed oxide formation energy", heat_calc, "eV/formula")
show("O-rich vacancy, reference O2", rich_true, "eV")
show("O-rich vacancy, computed O2", rich_calc, "eV")
show("metal-rich vacancy, reference O2", poor_true, "eV")
show("metal-rich vacancy, computed O2", poor_calc, "eV")
show("metal-rich, measured heat mixed in", poor_mixed, "eV")
show("O-rich, repaired through solids", rich_repaired, "eV")
show("hypothetical stable SnO energy", stable_monoxide, "eV/formula")
show("vacancy at SnO/SnO2 boundary", boundary, "eV")
show("temperature", T, "K", ".0f")
show("kT", kT, "eV", ".5f")
show("O2 pressure", p_torr, "Torr", ".0f")
show("O2 bond length", bond_nm, "nm")
show("O2 vibrational quantum", quantum, "eV")
show("gas term in mu_O", gas_shift, "eV")
show("furnace vacancy energy, reference", furnace_true, "eV")
show("furnace vacancy energy, computed", furnace_calc, "eV")
show("equivalent wrong pressure", np.exp(log_equiv), "Torr", ".3e")
show("decomposition p, reference", np.exp(log_dec_true), "Torr", ".3e")
show("decomposition p, computed", np.exp(log_dec_calc), "Torr", ".3e")
show("pressure error factor", np.exp(-delta / kT), "", ".3e")
show("oxygen site density", site_density, "cm^-3", ".1e")
show("furnace vacancies, reference", density_true, "cm^-3", ".3e")
show("furnace vacancies, computed", density_calc, "cm^-3", ".3e")
show("vacancy density ratio", density_ratio, "", ".1f")
show("metal-rich vacancies", density_poor, "cm^-3", ".3e")
show("metal-rich site fraction", site_fraction(poor_calc), "", ".3e")
show("tin heat of fusion", fusion_heat, "eV/atom")
show("tin melting temperature", melting_T, "K", ".0f")
show("melting shift of metal-rich mu_O", melt_shift, "eV")
show("oxide mode energy", oxide_mode, "eV")
show("tin mode energy", tin_mode, "eV")
show("vibration shift, metal-rich mu_O", solid_shift, "eV")
show("three lost modes, shift of D", missing_modes, "eV")
show("electron density", electron_density, "cm^-3", ".1e")
show("electron mass ratio", mass_ratio)
show("Fermi level from band edge", fermi, "eV", ".4f")
show("same, no degeneracy", fermi_boltzmann, "eV", ".4f")
show("vacancy level depth", depth, "eV")
show("doubly charged/neutral vacancies", charged, "", ".3e")
show("shallower trial depth", shallow_depth, "eV")
show("doubly charged/neutral, shallower level", charged_shallow, "", ".3e")
show("cubic image constant", alpha, "", ".5f")
show("relative permittivity", permittivity, "", ".1f")
show("cell length", cell_nm, "nm")
show("image energy of 2+ vacancy", image_energy, "eV")
print("PASS")
```

Running it gives:

```
O2 energy error delta: -1.000 eV/molecule
reference O2 energy: -10.000 eV
computed O2 energy: -11.000 eV
tin energy: -4.000 eV/atom
SnO2 energy: -20.000 eV/formula
SnO energy: -11.900 eV/formula
cell energy difference D: 8.500 eV
reference oxide formation energy: -6.000 eV/formula
computed oxide formation energy: -5.000 eV/formula
O-rich vacancy, reference O2: 3.500 eV
O-rich vacancy, computed O2: 3.000 eV
metal-rich vacancy, reference O2: 0.500 eV
metal-rich vacancy, computed O2: 0.500 eV
metal-rich, measured heat mixed in: 0.000 eV
O-rich, repaired through solids: 3.500 eV
hypothetical stable SnO energy: -12.400 eV/formula
vacancy at SnO/SnO2 boundary: 0.900 eV
temperature: 900 K
kT: 0.07756 eV
O2 pressure: 760 Torr
O2 bond length: 0.120 nm
O2 vibrational quantum: 0.200 eV
gas term in mu_O: -0.923 eV
furnace vacancy energy, reference: 2.577 eV
furnace vacancy energy, computed: 2.077 eV
equivalent wrong pressure: 1.910e-03 Torr
decomposition p, reference: 4.124e-21 Torr
decomposition p, computed: 1.641e-15 Torr
pressure error factor: 3.979e+05
oxygen site density: 6.0e+22 cm^-3
furnace vacancies, reference: 2.216e+08 cm^-3
furnace vacancies, computed: 1.398e+11 cm^-3
vacancy density ratio: 630.8
metal-rich vacancies: 9.497e+19 cm^-3
metal-rich site fraction: 1.583e-03
tin heat of fusion: 0.070 eV/atom
tin melting temperature: 500 K
melting shift of metal-rich mu_O: 0.028 eV
oxide mode energy: 0.050 eV
tin mode energy: 0.012 eV
vibration shift, metal-rich mu_O: 0.070 eV
three lost modes, shift of D: 0.098 eV
electron density: 1.0e+18 cm^-3
electron mass ratio: 0.300
Fermi level from band edge: -0.2364 eV
same, no degeneracy: -0.2377 eV
vacancy level depth: 0.700 eV
doubly charged/neutral vacancies: 6.425e-06
shallower trial depth: 0.500 eV
doubly charged/neutral, shallower level: 1.116e-03
cubic image constant: 2.83730
relative permittivity: 10.0
cell length: 0.950 nm
image energy of 2+ vacancy: 0.860 eV
PASS
```
